# Low-temperature power law for classical single-ion anisotropy: a numerical check

```python
"""
Low-temperature law for classical single-ion anisotropy in a mean exchange field.
Result under test: the rank-l anisotropy coefficient is multiplied by
    kappa_l = <P_l(s.n)> = m^N + N(N-1)/6 (1-m)^3 + ...,   N = l(l+1)/2.
s: unit spin vector, n: direction of the exchange field, m = <s.n>,
x: exchange energy / kT, J: mean-field exchange energy, kTc = J/3.
Averages are computed by quadrature from the Boltzmann weight exp(x s.n).
"""
import numpy as np
import sympy as sp
from math import factorial
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar
from scipy.special import eval_legendre, factorial2

MU, W = np.polynomial.legendre.leggauss(200)


def average(values, x):
    weight = W * np.exp(x * (MU - 1.0))
    return np.sum(weight * values) / np.sum(weight)


def kappa(l, x):
    return average(eval_legendre(l, MU), x)


def langevin(x):
    return 1.0 / np.tanh(x) - 1.0 / x


def power(l):
    return l * (l + 1) // 2


def mean_field_m(t):
    """Classical self-consistent m at t = T/Tc."""
    return brentq(lambda m: langevin(3 * m / t) - m, 0.05, 1.0, xtol=1e-14)


# Sphere quadrature for the full free energy with anisotropy included
g_mu, g_w = np.polynomial.legendre.leggauss(48)
phi = 2 * np.pi * np.arange(48) / 48
cz, ph = np.meshgrid(g_mu, phi, indexing="ij")
sz = np.sqrt(1 - cz**2)
SPINS = np.array([sz * np.cos(ph), sz * np.sin(ph), cz])
SPHERE_W = np.repeat(g_w[:, None], 48, axis=1) / 96.0


def free_energy(n, site_energy, J, kT):
    """Mean-field free energy at fixed direction n, stationary in M."""
    c = np.tensordot(n, SPINS, axes=1)

    def phi_of_m(M):
        z = np.sum(SPHERE_W * np.exp((J * M * (c - 1) - site_energy) / kT))
        return J * M**2 / 2 - J * M - kT * np.log(z)
    return minimize_scalar(phi_of_m, bounds=(0.5, 0.9999), method="bounded",
                           options={"xatol": 1e-10}).fun


# --- Test: first-order free energy is kappa_l times the bare harmonic
def rank2(v):
    return 1.5 * v[2]**2 - 0.5


def rank4(v):
    return v[0]**4 + v[1]**4 + v[2]**4 - 0.6


x_test = 3 * mean_field_m(0.3) / 0.3
small = 3e-4
for l, harmonic in ((2, rank2), (4, rank4)):
    for n in (np.array([0, 0, 1.0]), np.array([1, 2, 2.0]) / 3):
        up = free_energy(n, small * harmonic(SPINS), 3.0, 0.3)
        down = free_energy(n, -small * harmonic(SPINS), 3.0, 0.3)
        slope = (up - down) / (2 * small)
        assert abs(slope - kappa(l, x_test) * harmonic(n)) < 2e-5


# --- Test: Legendre derivatives at 1 and the finite sum for kappa_l
def coeff(l, k):
    return factorial(l + k) / (2**k * factorial(k) * factorial(l - k))


z = sp.symbols("z")
for l in range(1, 7):
    for k in range(l + 1):
        exact = sp.diff(sp.legendre(l, z), z, k).subs(z, 1)
        assert abs(float(exact) - coeff(l, k)) < 1e-9
    for x in (2.0, 10.0, 40.0):
        alternating = sum((-1)**k * coeff(l, k) / x**k for k in range(l + 1))
        plain = sum(coeff(l, k) / x**k for k in range(l + 1))
        closed = (alternating - (-1)**l * np.exp(-2 * x) * plain)
        closed /= 1 - np.exp(-2 * x)
        assert abs(closed - kappa(l, x)) < 1e-10

# --- Test: exponent and cubic remainder, from quadrature alone
exponents = {}
for l in range(1, 7):
    N = power(l)
    m, k_l = kappa(1, 1000.0), kappa(l, 1000.0)
    exponents[l] = np.log(k_l) / np.log(m)
    assert abs(exponents[l] - N) < 1e-3
    cubic = N * (N - 1) / 6
    # next order changes the ratio by about (N-3)/1000, at most 2 percent
    assert abs((k_l - m**N) / (1 - m)**3 - cubic) < 0.03 * cubic + 1e-3
    # another narrow axial distribution: uniform cap of height 1e-4
    cap = 1 - 1e-4 * (1 - MU) / 2
    loss = np.sum(W * (1 - eval_legendre(l, cap))) / np.sum(W * (1 - cap))
    assert abs(loss / N - 1) < 2e-3
    # weak-field limit, near the Curie temperature
    limit = 3.0**l / factorial2(2 * l + 1)
    if l <= 4:
        assert abs(kappa(l, 0.05) / kappa(1, 0.05)**l / limit - 1) < 2e-3

# --- Test: self-consistent linear laws at low temperature
t_low = 0.01
m_low = mean_field_m(t_low)
assert abs((1 - m_low) / (t_low / 3) - 1) < 0.01
for l in (2, 4):
    drop = 1 - kappa(l, 3 * m_low / t_low)
    assert abs(drop / (power(l) * t_low / 3) - 1) < 0.03

# --- Test: mixing of ranks in K1 sin^2 + K2 sin^4
K1, K2 = 1.0, 0.4
k2_t, k4_t = kappa(2, x_test), kappa(4, x_test)
K1_t = K1 * k2_t + 8 / 7 * K2 * (k2_t - k4_t)
K2_t = K2 * k4_t


def thermal_energy(theta):
    n = np.array([np.sin(theta), 0, np.cos(theta)])
    weight = SPHERE_W * np.exp(x_test * (np.tensordot(n, SPINS, axes=1) - 1))
    s2 = 1 - SPINS[2]**2
    return np.sum(weight * (K1 * s2 + K2 * s2**2)) / np.sum(weight)


for theta in (0.4, 0.9, np.pi / 2):
    s2 = np.sin(theta)**2
    direct = thermal_energy(theta) - thermal_energy(0.0)
    assert abs(direct - K1_t * s2 - K2_t * s2**2) < 1e-10


# --- Spin 1: magnetization and normalized rank-2 moment in a field
def spin_one(x):
    q = np.exp(-x)
    norm = 1 + q + q * q
    return (1 - q * q) / norm, 3 * (1 + q * q) / norm - 2


m_q, k_q = spin_one(12.0)
assert abs((1 - k_q) / (1 - m_q) - 3) < 1e-3

# --- Worked example: rough CoFeB-like film on MgO
kB, muB = const.k, const.physical_constants["Bohr magneton"][0]
meV = 1e-3 * const.e
Tc, Ki0, Ms0, thick = 1000.0, 1.8e-3, 1.3e6, 1.2e-9
stiffness, lattice = 15e-12, 0.287e-9
shape0 = const.mu_0 * Ms0**2 / 2


def net(k2, m_squared):
    """Net perpendicular anisotropy of a wide film, MJ/m3."""
    return (Ki0 * k2 / thick - shape0 * m_squared) / 1e6


print(f"Curie temperature {Tc:.0f} K, thickness {thick*1e9:.1f} nm")
print(f"interface anisotropy at 0 K {Ki0*1e3:.2f} mJ/m2")
print(f"magnetization at 0 K {Ms0/1e6:.2f} MA/m")
print(f"exchange stiffness {stiffness*1e12:.0f} pJ/m, "
      f"lattice parameter {lattice*1e9:.3f} nm")
print(f"mean-field exchange J = 3kTc: {3*kB*Tc/meV:.1f} meV")
print(f"shape term at 0 K {shape0/1e6:.3f} MJ/m3")
print(f"net anisotropy at 0 K {net(1, 1):.3f} MJ/m3")
print("ln kappa_l / ln m at x = 1000, l = 1..6: "
      + ", ".join(f"{exponents[l]:.4f}" for l in exponents))

for l in (2, 4, 6):
    t5 = brentq(lambda t: kappa(l, 3 * mean_field_m(t) / t)
                / mean_field_m(t)**power(l) - 1.05, 0.05, 0.99)
    print(f"rank {l}: power law 5 percent low at T = {t5*Tc:.0f} K, "
          f"m = {mean_field_m(t5):.3f}")

layers = int(round(thick / (lattice / 2)))
coupling = 0.5 * (np.eye(layers, k=1) + np.eye(layers, k=-1))
J_slab = 3 * kB * Tc / np.linalg.eigvalsh(coupling)[-1]
atom_K = Ki0 * lattice**2
print(f"anisotropy per interface atom {atom_K/meV:.3f} meV")
print(f"atomic layers in the film {layers}")

for T in (300.0, 400.0):
    t, kT = T / Tc, kB * T
    m = mean_field_m(t)
    x = 3 * m / t
    k2, k4 = kappa(2, x), kappa(4, x)
    print(f"--- T = {T:.0f} K, kT = {kT/meV:.2f} meV")
    print(f"x = {x:.3f}, m = {m:.4f}")
    print(f"kappa_2 = {k2:.4f}, m^3 = {m**3:.4f}, "
          f"cubic remainder (1-m)^3 = {(1-m)**3:.4f}")
    print(f"kappa_4 = {k4:.4f}, m^10 = {m**10:.4f}")
    print(f"interface anisotropy {Ki0*k2*1e3:.3f} mJ/m2")
    print(f"shape term {shape0*m**2/1e6:.3f} MJ/m3, "
          f"net anisotropy {net(k2, m**2):.3f} MJ/m3")

    # second order in the anisotropy, every atom given the interface value
    energy = atom_K / kT * (1 - SPINS[2]**2)
    full = (free_energy(np.array([1.0, 0, 0]), energy, 3 / t, 1.0)
            - free_energy(np.array([0, 0, 1.0]), energy, 3 / t, 1.0))
    change = full / (atom_K / kT * k2) - 1
    print(f"higher orders in anisotropy change it by {100*change:.2f} percent")

    # layer-resolved mean field with missing neighbours at both faces
    profile = np.full(layers, m)
    for _ in range(3000):
        profile = langevin(J_slab / kT * (coupling @ profile))
    field = J_slab / kT * (coupling @ profile)
    assert np.max(np.abs(langevin(field) - profile)) < 1e-10
    k_edge = kappa(2, field[0])
    print(f"layered film: edge m = {profile[0]:.4f}, "
          f"mean m = {profile.mean():.4f}, edge kappa_2 = {k_edge:.4f}")
    print(f"layered film: edge m^3 = {profile[0]**3:.4f}, "
          f"ln(edge kappa_2)/ln(mean m) = "
          f"{np.log(k_edge)/np.log(profile.mean()):.2f}")
    print(f"layered film: net anisotropy "
          f"{net(k_edge, np.mean(profile**2)):.3f} MJ/m3")

    # spin 1 in mean field with the same Curie temperature
    mq = brentq(lambda v: spin_one(1.5 * v / t)[0] - v, 0.05, 1.0)
    kq = spin_one(1.5 * mq / t)[1]
    x_same = brentq(lambda y: spin_one(y)[0] - m, 0.01, 50.0)
    print(f"spin 1 mean field: m = {mq:.4f}, kappa_2 = {kq:.4f}, "
          f"m^3 = {mq**3:.4f}")
    print(f"spin 1 at the classical m: kappa_2 = {spin_one(x_same)[1]:.4f}")

    # spin waves: in-plane continuum, standing modes across the film
    D = 4 * muB * stiffness / Ms0
    gap = 4 * muB * net(1, 1) * 1e6 / Ms0
    levels = gap + D * (np.pi * np.arange(layers) / thick)**2
    density = -kT / (4 * np.pi * D) * np.sum(np.log(-np.expm1(-levels / kT)))
    m_sw = 1 - 2 * muB * density / (Ms0 * thick)
    if T == 300.0:
        print(f"spin-wave stiffness {D/meV*1e18:.2f} meV nm2, "
              f"gap {gap/meV:.4f} meV")
    print(f"spin-wave estimate: m = {m_sw:.4f}, m^3 = {m_sw**3:.4f}, "
          f"net anisotropy {net(m_sw**3, m_sw**2):.3f} MJ/m3")

print("all assertions hold")
```

Output:

```
Curie temperature 1000 K, thickness 1.2 nm
interface anisotropy at 0 K 1.80 mJ/m2
magnetization at 0 K 1.30 MA/m
exchange stiffness 15 pJ/m, lattice parameter 0.287 nm
mean-field exchange J = 3kTc: 258.5 meV
shape term at 0 K 1.062 MJ/m3
net anisotropy at 0 K 0.438 MJ/m3
ln kappa_l / ln m at x = 1000, l = 1..6: 1.0000, 3.0000, 6.0000, 10.0000, 15.0000, 20.9999
rank 2: power law 5 percent low at T = 610 K, m = 0.719
rank 4: power law 5 percent low at T = 347 K, m = 0.866
rank 6: power law 5 percent low at T = 231 K, m = 0.916
anisotropy per interface atom 0.925 meV
atomic layers in the film 8
--- T = 300 K, kT = 25.85 meV
x = 8.873, m = 0.8873
kappa_2 = 0.7000, m^3 = 0.6986, cubic remainder (1-m)^3 = 0.0014
kappa_4 = 0.3112, m^10 = 0.3025
interface anisotropy 1.260 mJ/m2
shape term 0.836 MJ/m3, net anisotropy 0.214 MJ/m3
higher orders in anisotropy change it by 0.04 percent
layered film: edge m = 0.7886, mean m = 0.8666, edge kappa_2 = 0.4995
layered film: edge m^3 = 0.4904, ln(edge kappa_2)/ln(mean m) = 4.85
layered film: net anisotropy -0.050 MJ/m3
spin 1 mean field: m = 0.9930, kappa_2 = 0.9792, m^3 = 0.9791
spin 1 at the classical m: kappa_2 = 0.7201
spin-wave stiffness 2.67 meV nm2, gap 0.0780 meV
spin-wave estimate: m = 0.9401, m^3 = 0.8309, net anisotropy 0.308 MJ/m3
--- T = 400 K, kT = 34.47 meV
x = 6.312, m = 0.8416
kappa_2 = 0.6000, m^3 = 0.5960, cubic remainder (1-m)^3 = 0.0040
kappa_4 = 0.1938, m^10 = 0.1782
interface anisotropy 1.080 mJ/m2
shape term 0.752 MJ/m3, net anisotropy 0.148 MJ/m3
higher orders in anisotropy change it by 0.07 percent
layered film: edge m = 0.7038, mean m = 0.8119, edge kappa_2 = 0.3694
layered film: edge m^3 = 0.3486, ln(edge kappa_2)/ln(mean m) = 4.78
layered film: net anisotropy -0.150 MJ/m3
spin 1 mean field: m = 0.9734, kappa_2 = 0.9241, m^3 = 0.9222
spin 1 at the classical m: kappa_2 = 0.6306
spin-wave estimate: m = 0.9132, m^3 = 0.7615, net anisotropy 0.257 MJ/m3
all assertions hold
```
